# Why coplanar electrodes between two dielectrics see the mean permittivity: a program that tests the result

```python
"""Result under test: zero-thickness electrodes in the plane between two
dielectric half-spaces (relative permittivities k_up, k_low) have
    C = (k_up + k_low)/2 * C_vacuum     for every electrode pattern.
For a comb with finger width = gap, also C per finger length = eps0*(k_up+k_low).
Method: finite volumes, potentials on nodes, permittivities on cells; charges
follow from the fluxes leaving the electrode nodes. Outer walls carry no flux
unless they are declared electrodes. Lengths in nm.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.constants import epsilon_0


def flux_matrix(cells_by_axis):
    """Matrix giving node charge / eps0 from node potentials (unit grid step)."""
    ndim = cells_by_axis[0].ndim
    shape = tuple(n + 1 for n in cells_by_axis[0].shape)
    size = int(np.prod(shape))
    index = np.arange(size).reshape(shape)
    rows, cols, vals = [], [], []
    for axis, weight in enumerate(cells_by_axis):
        for other in range(ndim):
            if other != axis:
                pad = [(0, 0)] * ndim
                pad[other] = (1, 1)
                padded = np.pad(weight, pad)
                n = padded.shape[other]
                weight = 0.5 * (padded.take(np.arange(n - 1), axis=other)
                                + padded.take(np.arange(1, n), axis=other))
        n = shape[axis]
        i = index.take(np.arange(n - 1), axis=axis).ravel()
        j = index.take(np.arange(1, n), axis=axis).ravel()
        g = weight.ravel()
        rows += [i, j, i, j]
        cols += [i, j, j, i]
        vals += [g, g, -g, -g]
    return sp.csr_matrix((np.concatenate(vals),
                          (np.concatenate(rows), np.concatenate(cols))),
                         shape=(size, size))


def capacitance_matrix(matrix, labels):
    """labels: 0 = free node, 1..m = electrode number."""
    flat = labels.ravel()
    count = flat.max()
    free = np.flatnonzero(flat == 0)
    free_rows = matrix[free]
    solver = splu(free_rows[:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    result = np.zeros((count, count))
    potentials = []
    for driven in range(1, count + 1):
        phi = (flat == driven).astype(float)
        phi[free] = solver.solve(-(free_rows @ phi))
        node_charge = matrix @ phi
        for k in range(1, count + 1):
            result[k - 1, driven - 1] = node_charge[flat == k].sum()
        potentials.append(phi.reshape(labels.shape))
    return result, potentials


# ---------- any pattern: random three-electrode plane in three dimensions ----------
rng = np.random.default_rng(5)
pattern = np.kron(rng.integers(0, 4, (5, 5)), np.ones((3, 3), dtype=int))
half = 10                                   # cells on each side of the plane


def pattern_matrix(k_up, k_low, lift=0):
    cells = np.full((14, 14, 2 * half), float(k_low))
    cells[:, :, half:] = k_up
    labels = np.zeros((15, 15, 2 * half + 1), dtype=int)
    labels[:, :, half] = np.where(pattern == 3, 0, pattern)
    lifted = labels[:, :, half + lift]
    lifted[pattern == 3] = 3
    return capacitance_matrix(flux_matrix([cells] * 3), labels)[0]


K_FILM, K_OXIDE = 2.7, 3.9
K_MEAN = 0.5 * (K_FILM + K_OXIDE)
assert set(np.unique(pattern)) == {0, 1, 2, 3}
vacuum_3d = pattern_matrix(1, 1)
ratio_3d = pattern_matrix(K_FILM, K_OXIDE) / vacuum_3d
ratio_contrast = pattern_matrix(1, 12) / vacuum_3d
assert np.allclose(ratio_3d, K_MEAN, rtol=1e-7)
assert np.allclose(ratio_contrast, 6.5, rtol=1e-7)
pairs = np.triu_indices(3, 1)
ratio_lifted = (pattern_matrix(K_FILM, K_OXIDE, 2) / pattern_matrix(1, 1, 2))[pairs]
assert np.ptp(ratio_lifted) > 0.01 * K_MEAN     # the rule must fail off the plane

# ---------- comb: half a finger, from finger centre to mid-gap ----------
WIDTH = GAP = 200.0
PITCH = WIDTH + GAP
HEIGHT = 800.0
EDGE = 10.0                                 # distance over which edge field is averaged


def comb_cells(step, k_up, k_low, film=None):
    nx, nz = round(PITCH / 2 / step), round(2 * HEIGHT / step)
    z_cell = (np.arange(nz) + 0.5) * step - HEIGHT
    profile = np.where(z_cell > 0, float(k_up), float(k_low))
    if film is not None:
        profile[z_cell > film] = 1.0
    return np.tile(profile, (nx, 1))


def comb_on_grid(step, k_up, k_low, metal=0.0, film=None, oxide=None, in_plane=None):
    cells_z = comb_cells(step, k_up, k_low, film)
    cells_x = cells_z if in_plane is None else comb_cells(step, in_plane, k_low, film)
    x = np.arange(cells_z.shape[0] + 1) * step
    z = np.arange(cells_z.shape[1] + 1) * step - HEIGHT
    labels = np.zeros((x.size, z.size), dtype=int)
    labels[np.ix_(x <= WIDTH / 2, (z >= 0) & (z <= metal))] = 1
    labels[-1, :] = 2                       # mid-gap plane: mean potential
    if oxide is not None:
        labels[:, z <= -oxide] = 2          # conducting substrate at mean potential
    matrix, phis = capacitance_matrix(flux_matrix([cells_x, cells_z]), labels)
    phi = phis[0]
    drop = 1 - phi[round((WIDTH / 2 + EDGE) / step), round(HEIGHT / step)]
    return matrix[0, 0], drop, phi, labels


def comb(*args, **kwargs):
    """C per finger length / eps0 and edge drop, extrapolated linearly in the step.
    Half a finger at V/2 carries q*V/2, so a whole finger carries q*V."""
    coarse = comb_on_grid(5.0, *args, **kwargs)
    fine = comb_on_grid(2.5, *args, **kwargs)
    return 2 * fine[0] - coarse[0], 2 * fine[1] - coarse[1], fine[2], fine[3]


q_vac, _, phi_vac, _ = comb(1, 1)
q_pair, edge_drop, phi, finger_labels = comb(K_FILM, K_OXIDE)
q_bare = comb(1, K_OXIDE)[0]
assert abs(q_pair / q_vac - K_MEAN) < 1e-7
assert abs(q_vac - 2) < 4e-3                # remaining grid error after extrapolation
assert abs(q_bare - (1 + K_OXIDE)) < 1e-2
assert np.max(np.abs(phi - phi_vac)) < 1e-8
mirror_error = np.max(np.abs(phi - phi[:, ::-1]))
assert mirror_error < 1e-8

# normal and tangential field in the gap, a quarter of the gap from mid-gap
STEP = 2.5
i0, j0 = round(150 / STEP), round(HEIGHT / STEP)
normal = (-3 * phi[i0, j0] + 4 * phi[i0, j0 + 1] - phi[i0, j0 + 2]) / (2 * STEP)
tangential = (phi[i0 + 1, j0] - phi[i0 - 1, j0]) / (2 * STEP)
field_ratio = abs(normal / tangential)
assert field_ratio < 2e-3                   # finite-difference error only

# charge on the upper and lower faces of the finger
on_finger = finger_labels.ravel() == 1
upper = (flux_matrix([comb_cells(STEP, K_FILM, 0)] * 2) @ phi.ravel())[on_finger].sum()
lower = (flux_matrix([comb_cells(STEP, 0, K_OXIDE)] * 2) @ phi.ravel())[on_finger].sum()
assert abs(upper / lower - K_FILM / K_OXIDE) < 1e-7

# decay away from the plane
j1, j2 = round((HEIGHT + 300) / STEP), round((HEIGHT + 400) / STEP)
decay_numeric = 100 / np.log(phi[0, j1] / phi[0, j2])
decay_formula = PITCH / np.pi
assert abs(decay_numeric / decay_formula - 1) < 0.02   # higher harmonics, finite box

# ---------- effects left out of the ideal model ----------
# The change of C for 10 nm metal carries a grid error of about 0.1 percentage point.
METAL, THICK, LAYER, K_IN_PLANE = 10.0, 200.0, 300.0, 2.9
q_metal = comb(K_FILM, K_OXIDE, metal=METAL)[0]
k_metal = q_metal / comb(1, 1, metal=METAL)[0]
q_thick = comb(K_FILM, K_OXIDE, metal=THICK)[0]
k_thick = q_thick / comb(1, 1, metal=THICK)[0]
assert K_FILM < k_thick < k_metal < K_MEAN
q_film = comb(K_FILM, K_OXIDE, film=LAYER)[0]
q_oxide = comb(K_FILM, K_OXIDE, oxide=LAYER)[0]
assert q_film < q_pair < q_oxide
q_aniso = comb(K_FILM, K_OXIDE, in_plane=K_IN_PLANE)[0]
k_film_aniso = np.sqrt(K_FILM * K_IN_PLANE)
k_aniso = 0.5 * (k_film_aniso + K_OXIDE)
assert abs(q_aniso / q_vac / k_aniso - 1) < 1e-3       # grid error of stretched field

VOLT, BREAKDOWN = 1.0, 5.0                  # V; rough MV/cm
mean_field = 10 * VOLT / GAP                # 1 V/nm = 10 MV/cm
edge_field = 10 * edge_drop * VOLT / 2 / EDGE
unit = epsilon_0 * 1e12                     # aF/um
c_pair, c_bare = unit * (K_FILM + K_OXIDE), unit * (1 + K_OXIDE)
FINGERS, LENGTH = 100, 100.0                # fingers of one comb; um


def percent(q):
    return 100 * (q / q_pair - 1)


print(f"film permittivity (rough input): {K_FILM:.1f}")
print(f"oxide permittivity (rough input): {K_OXIDE:.1f}")
print(f"arithmetic mean: {K_MEAN:.3f}")
print(f"geometric mean: {np.sqrt(K_FILM * K_OXIDE):.3f}")
print(f"harmonic mean: {2 * K_FILM * K_OXIDE / (K_FILM + K_OXIDE):.3f}")
print(f"random pattern, gap share of grid nodes in plane: {np.mean(pattern == 0):.2f}")
print(f"random pattern, C/C_vac, smallest element: {ratio_3d.min():.6f}")
print(f"random pattern, C/C_vac, largest element: {ratio_3d.max():.6f}")
print(f"same pattern, permittivities 1 and 12, C/C_vac: {ratio_contrast.mean():.6f}")
print("one electrode lifted, C/C_vac of pairs 12, 13, 23: "
      + ", ".join(f"{r:.3f}" for r in ratio_lifted))
print(f"finger width: {WIDTH:.0f} nm; gap: {GAP:.0f} nm; pitch: {PITCH:.0f} nm")
print(f"comb in vacuum, C/(eps0 length), numerical: {q_vac:.4f} (formula 2)")
print(f"comb, C/C_vac, numerical: {q_pair / q_vac:.6f}")
print(f"largest up-down difference of potential / finger potential: {mirror_error:.1e}")
print(f"normal/tangential field in gap, numerical: {field_ratio:.1e}")
print(f"share of charge on upper face: {100 * upper / (upper + lower):.2f} %")
print(f"share of charge on lower face: {100 * lower / (upper + lower):.2f} %")
print(f"eps0: {unit:.4f} aF/um")
print(f"C per finger length with film: {c_pair:.2f} aF/um")
print(f"C per finger length, air instead of film: {c_bare:.2f} aF/um")
print(f"increase caused by film: {c_pair - c_bare:.2f} aF/um")
print(f"fingers of one comb: {FINGERS}; finger length: {LENGTH:.0f} um")
print(f"total capacitance with film: {c_pair * FINGERS * LENGTH * 1e-6:.4f} pF")
print(f"decay length, formula: {decay_formula:.1f} nm; numerical: {decay_numeric:.1f} nm")
print(f"metal {METAL:.0f} nm thick: change of C {percent(q_metal):+.1f} %")
print(f"metal {METAL:.0f} nm thick: C/C_vac of same metal {k_metal:.3f}")
print(f"metal {METAL:.0f} nm thick: error of inferred film k {q_metal - q_pair:+.2f}")
print(f"metal {THICK:.0f} nm thick: change of C {percent(q_thick):+.0f} %")
print(f"metal {THICK:.0f} nm thick: C/C_vac of same metal {k_thick:.3f}")
print(f"film only {LAYER:.0f} nm, air above: change of C {percent(q_film):+.2f} %")
print(f"oxide only {LAYER:.0f} nm, conductor at mean potential below: change of C {percent(q_oxide):+.2f} %")
print(f"anisotropic film, in-plane permittivity: {K_IN_PLANE:.1f}")
print(f"anisotropic film, its effective permittivity: {k_film_aniso:.3f}")
print(f"anisotropic film, mean by formula: {k_aniso:.3f}; numerical: {q_aniso / q_vac:.3f}")
print(f"anisotropic film: change of C {percent(q_aniso):+.2f} %")
print(f"applied voltage: {VOLT:.0f} V; mean gap field: {mean_field:.3f} MV/cm")
print(f"field averaged over first {EDGE:.0f} nm of gap: {edge_field:.2f} MV/cm")
print(f"rough breakdown field (input): {BREAKDOWN:.0f} MV/cm")
print(f"voltage bringing edge average to breakdown: {BREAKDOWN / edge_field * VOLT:.0f} V")
print("all assertions hold")
```

Output:

```
film permittivity (rough input): 2.7
oxide permittivity (rough input): 3.9
arithmetic mean: 3.300
geometric mean: 3.245
harmonic mean: 3.191
random pattern, gap share of grid nodes in plane: 0.36
random pattern, C/C_vac, smallest element: 3.300000
random pattern, C/C_vac, largest element: 3.300000
same pattern, permittivities 1 and 12, C/C_vac: 6.500000
one electrode lifted, C/C_vac of pairs 12, 13, 23: 3.396, 2.815, 2.802
finger width: 200 nm; gap: 200 nm; pitch: 400 nm
comb in vacuum, C/(eps0 length), numerical: 1.9999 (formula 2)
comb, C/C_vac, numerical: 3.300000
largest up-down difference of potential / finger potential: 3.2e-13
normal/tangential field in gap, numerical: 5.8e-05
share of charge on upper face: 40.91 %
share of charge on lower face: 59.09 %
eps0: 8.8542 aF/um
C per finger length with film: 58.44 aF/um
C per finger length, air instead of film: 43.39 aF/um
increase caused by film: 15.05 aF/um
fingers of one comb: 100; finger length: 100 um
total capacitance with film: 0.5844 pF
decay length, formula: 127.3 nm; numerical: 127.6 nm
metal 10 nm thick: change of C +5.9 %
metal 10 nm thick: C/C_vac of same metal 3.263
metal 10 nm thick: error of inferred film k +0.39
metal 200 nm thick: change of C +86 %
metal 200 nm thick: C/C_vac of same metal 3.000
film only 300 nm, air above: change of C -0.31 %
oxide only 300 nm, conductor at mean potential below: change of C +0.98 %
anisotropic film, in-plane permittivity: 2.9
anisotropic film, its effective permittivity: 2.798
anisotropic film, mean by formula: 3.349; numerical: 3.349
anisotropic film: change of C +1.49 %
applied voltage: 1 V; mean gap field: 0.050 MV/cm
field averaged over first 10 nm of gap: 0.15 MV/cm
rough breakdown field (input): 5 MV/cm
voltage bringing edge average to breakdown: 33 V
all assertions hold
```
